\section{Lyapunov spectrum and localisation length of a disordered wire}

\subsection{Statement and conventions}

A phase-coherent wire of length $L$ carries $N$ propagating modes at the Fermi energy. Its transmission eigenvalues are written $T_n=1/\cosh^2x_n$ with $0\le x_1\le x_2\le\dots\le x_N$. The dimensionless conductance is $g=\sum_{n=1}^{N}T_n$. The index $\beta$ labels the symmetry:
\begin{itemize}
\item $\beta=1$: time reversal and spin rotation are symmetries; $N$ counts orbital modes.
\item $\beta=2$: time reversal is broken; $N$ counts the modes of one independent block of the scattering matrix.
\item $\beta=4$: time reversal holds and spin rotation is broken by strong spin--orbit scattering; $N$ counts Kramers pairs, and each $T_n$ belongs to one pair.
\end{itemize}
The mean free path $l$ is defined by the reflection of a thin slice: a wave incident in one mode is reflected by a slice of thickness $\delta L$ with mean probability $\delta L/l$. With
\begin{equation}
\gamma=\beta(N-1)+2,\qquad \xi=\gamma l ,
\label{eq:xi}
\end{equation}
the result for $L\gg Nl$ at fixed $N$ is
\begin{equation}
\langle x_n\rangle=\bigl[1+\beta(n-1)\bigr]\frac{L}{\xi},\qquad
\langle\ln g\rangle=-\frac{2L}{\xi},\qquad
\operatorname{Var}\ln g=\frac{4L}{\xi},
\label{eq:result}
\end{equation}
to leading order in $L$. The length $\xi$ is the localisation length in the convention that the typical conductance decays as $\exp(-2L/\xi)$. Because $N<\gamma<4N$, the conditions $L\gg Nl$ and $L\gg\xi$ are equivalent up to a factor of at most 4.

\subsection{Statistics of a thin slice}

Both derivations build the wire from statistically independent thin slices. Let $M$ be the size of the complex reflection matrix $r_1$ of a slice, $d$ the degeneracy of each $x_n$ within that matrix, and $s$ a symmetry sign:
\begin{equation}
(M,d,s)=(N,1,1),\quad (N,1,0),\quad (2N,2,-1)
\quad\text{for}\quad \beta=1,2,4 .
\label{eq:mds}
\end{equation}
The basis of left-moving modes is chosen as the time reverse of the basis of right-moving modes. Time reversal then gives $r_1^{T}=s\,r_1$ for $s=\pm1$: the matrix is symmetric for $\beta=1$ and antisymmetric for $\beta=4$. For $\beta=2$ there is no such constraint.

The slice is assumed to be isotropic, which means that its reflection amplitudes have zero mean, random overall phase and the covariance
\begin{equation}
\langle (r_1)_{ab}(r_1)^*_{a'b'}\rangle
=\sigma\,(\delta_{aa'}\delta_{bb'}+s\,\delta_{ab'}\delta_{ba'}),
\qquad \sigma=\frac{\delta L}{(M+s)\,l}.
\label{eq:cov}
\end{equation}
Setting $a'=a$ and $b'=b$ and summing over $b$ gives $\langle(r_1r_1^\dagger)_{aa}\rangle=(M+s)\sigma=\delta L/l$, as the definition of $l$ requires. The covariance is unchanged under $r_1\to u^{T}r_1u$ with unitary $u$, and for $s=0$ also under $r_1\to w r_1u$ with independent unitary $w$ and $u$. Inserting the three cases of Eq.~\eqref{eq:mds} gives
\begin{equation}
\gamma=\frac{2d(M+s)}{1+s^2}=\frac{2(M+s)}{d+s},\qquad \beta=\frac{2d}{d+s}.
\label{eq:dictionary}
\end{equation}

\subsection{First derivation: diffusion of the transmission eigenvalues}

\paragraph{Adding a slice.}
Let $t$ be the transmission matrix of the wire from left to right and $r'$ its reflection matrix for waves incident from the right. A slice with transmission matrix $t_1$ and reflection matrix $r_1$ is attached at the right end. Summing the multiple reflections between wire and slice gives
\begin{equation}
t_{\rm new}=t_1(1-r'r_1)^{-1}t .
\label{eq:compose}
\end{equation}
Unitarity gives $r'r'^\dagger=1-tt^\dagger$ and $t_1^\dagger t_1=1-r_1^\dagger r_1$. Hence there are unitary matrices $u,v,w$ with
\begin{equation}
t=u\,\frac{1}{\cosh x}\,v,\qquad r'=u\,\tanh x\;w ,
\end{equation}
where $x$ is the diagonal matrix of the $x_n$, each repeated $d$ times. Time reversal fixes $w=u^{T}$ for $\beta=1$ and $w=Ju^{T}$ for $\beta=4$. Here $J$ is block diagonal with one block $\bigl(\begin{smallmatrix}0&1\\-1&0\end{smallmatrix}\bigr)$ per Kramers pair.

Define $\rho=w r_1u$. The inverse of $t_{\rm new}^\dagger t_{\rm new}$ has the eigenvalues $\Lambda_n=1/T_n=\cosh^2x_n$ of the lengthened wire. Up to a unitary transformation and to second order in $\rho$ it equals
\begin{equation}
Y=\cosh x\,(1-\tanh x\,\rho)(1+\rho^\dagger\rho)(1-\tanh x\,\rho)^\dagger\cosh x .
\label{eq:Y}
\end{equation}

\paragraph{Perturbation theory.}
The term of first order in $\rho$ has the elements
\begin{equation}
Y^{(1)}_{nm}=-\bigl(\sinh x_n\cosh x_m\,\rho_{nm}+\cosh x_n\sinh x_m\,\rho^*_{mn}\bigr),
\end{equation}
and the diagonal of the second-order term has the mean
\begin{equation}
\langle Y^{(2)}_{nn}\rangle=(\sinh^2x_n+\cosh^2x_n)\,\frac{\delta L}{l}=\cosh 2x_n\,\frac{\delta L}{l}.
\end{equation}
For $\beta=4$ the indices $n,m$ denote Kramers pairs and $\rho_{nm}$ is a $2\times2$ block. The diagonal block of $u^{T}r_1u$ is antisymmetric, so it is a multiple of $J$, and $\rho_{nn}$ is a multiple of the unit matrix. First-order perturbation theory therefore shifts both members of a pair equally.

Two averages are needed. The mean square of the diagonal amplitude is $2\sigma$, $\sigma$ and $\sigma$ for $\beta=1,2,4$. The sum of $\langle|\rho_{nm}|^2\rangle$ over the $d$ states of another level $m$ is $d\sigma$. In terms of $\gamma$ these are
\begin{equation}
\langle|\rho_{nn}|^2\rangle=\frac{2\,\delta L}{\gamma l},\qquad
d\sigma=\frac{\beta\,\delta L}{\gamma l}
\end{equation}
for all three classes. The random phase removes averages of the type $\langle\rho\rho\rangle$. Second-order perturbation theory for distinct $x_n$ then gives
\begin{align}
\langle\delta\Lambda_n\rangle&=\frac{\delta L}{l}\Bigl[\cosh2x_n
+\frac{\beta}{\gamma}\sum_{m\ne n}
\frac{\sinh^2x_n\cosh^2x_m+\cosh^2x_n\sinh^2x_m}{\cosh^2x_n-\cosh^2x_m}\Bigr],
\label{eq:dLam}\\
\langle\delta\Lambda_n\,\delta\Lambda_m\rangle&=\delta_{nm}\,\sinh^2(2x_n)\,\frac{\delta L}{\gamma l}.
\label{eq:varLam}
\end{align}

\paragraph{Change of variable.}
With $C_n=\cosh2x_n$ and $S_n=\sinh2x_n$, the fraction in Eq.~\eqref{eq:dLam} becomes
\begin{equation}
\frac{C_nC_m-1}{C_n-C_m}=\frac{S_n^2}{C_n-C_m}-C_n .
\label{eq:fraction}
\end{equation}
Since $d\Lambda_n/dx_n=S_n$ and $d^2\Lambda_n/dx_n^2=2C_n$, Eq.~\eqref{eq:varLam} gives $\langle(\delta x_n)^2\rangle=\delta L/(\gamma l)$. It\^o's formula gives
\begin{equation}
\langle\delta x_n\rangle=\frac{1}{S_n}\Bigl[\langle\delta\Lambda_n\rangle-C_n\frac{\delta L}{\gamma l}\Bigr].
\end{equation}
The terms proportional to $C_n$ collect into $1-\beta(N-1)/\gamma-1/\gamma=1/\gamma$, so that
\begin{equation}
\langle\delta x_n\rangle=\frac{\delta L}{\gamma l}\,v_n,\qquad
v_n=\coth2x_n+\beta\sum_{m\ne n}\frac{\sinh2x_n}{\cosh2x_n-\cosh2x_m}.
\label{eq:drift}
\end{equation}
The joint density $P(x_1,\dots,x_N;L)$ obeys the corresponding Fokker--Planck equation,
\begin{equation}
l\,\frac{\partial P}{\partial L}=\frac{1}{\gamma}\sum_{n=1}^{N}\frac{\partial}{\partial x_n}
\Bigl[\frac12\frac{\partial P}{\partial x_n}-v_nP\Bigr],
\label{eq:dmpk}
\end{equation}
which is the Dorokhov--Mello--Pereyra--Kumar (DMPK) equation in the variables $x_n$.

\paragraph{Long wires.}
Suppose that $1\ll x_1\ll x_2\ll\dots\ll x_N$. Then $\coth2x_n\to1$. A term of the sum in Eq.~\eqref{eq:drift} tends to 1 if $m<n$ and to 0 if $m>n$. There are $n-1$ terms of the first kind, hence
\begin{equation}
v_n\to1+\beta(n-1).
\label{eq:vn}
\end{equation}
Each $x_n$ performs an independent Gaussian random walk with
\begin{equation}
\langle x_n\rangle=\bigl[1+\beta(n-1)\bigr]\frac{L}{\gamma l},\qquad
\operatorname{Var}x_n=\frac{L}{\gamma l}.
\label{eq:walk}
\end{equation}
The supposition is consistent: the mean gap between neighbours is $\beta L/\xi$, while its standard deviation is $\sqrt{2L/\xi}$, and their ratio grows as $\sqrt{L/\xi}$. The initial stretch of wire, where the $x_n$ are not yet separated, adds terms that do not grow with $L$.

The sum for $g$ is then dominated by $T_1\simeq4e^{-2x_1}$, so $\ln g=-2x_1$ up to bounded terms. Its mean is $-2L/\xi$ and its variance is $4\operatorname{Var}x_1=4L/\xi$. This is Eq.~\eqref{eq:result}.

\paragraph{A check at every length.}
For $N=1$ Eq.~\eqref{eq:xi} gives $\gamma=2$ for each $\beta$, and $v_1=\coth2x_1$. With $\ln T_1=-2\ln\cosh x_1$, It\^o's formula yields
\begin{equation}
\frac{d\langle\ln T_1\rangle}{dL}=\frac{1}{2l}\Bigl\langle-\frac{1}{\cosh^2x_1}-2\tanh x_1\coth2x_1\Bigr\rangle=-\frac1l .
\end{equation}
Thus $\langle\ln g\rangle=-L/l=-2L/\xi$ for a single mode at any $L$.

\subsection{Second derivation: growth of volumes under the transfer matrix}

\paragraph{Exponents and volumes.}
The transfer matrix $\mathcal T$ maps the amplitudes at the left end, $(u;v)$ for right- and left-movers, to those at the right end. Flux conservation permits the polar decomposition
\begin{equation}
\mathcal T=\begin{pmatrix}a_1&0\\0&a_2\end{pmatrix}
\begin{pmatrix}\cosh x&\sinh x\\ \sinh x&\cosh x\end{pmatrix}
\begin{pmatrix}b_1&0\\0&b_2\end{pmatrix}
\end{equation}
with unitary $a_i,b_i$. The lower right block is the inverse of the transmission matrix from right to left, so its singular values $\cosh x_n$ reproduce $T_n=1/\cosh^2x_n$. The singular values of $\mathcal T$ are $e^{\pm x_n}$. By Oseledets' theorem the volume spanned by $k$ generic vectors grows as the exponential of the sum of the $k$ largest $x_n$, counted with their degeneracy $d$. The spectrum follows if the growth of these volumes is known for each $k$ that is a multiple of $d$.

\paragraph{A convenient frame.}
Collect $M$ vectors as the columns of $(U;V)$, starting from $U=1$ and $V=1$, or $V=J$ for $\beta=4$. Initially $U^\dagger U=V^\dagger V$, and flux conservation preserves this equality. Hence $V=QU$ with a unitary $Q$, and volumes can be measured by $U$ alone, up to a constant factor.

For $s=\pm1$ the transfer matrix commutes with the time-reversal operation $\Theta(u;v)=(s\,v^*;u^*)$. The first $k$ columns, with $k$ a multiple of $d$, span a subspace that $\Theta$ maps into itself at the start and therefore at all later lengths. Let $P$ be the projector on the span of the first $k$ columns of $U$. The invariance implies
\begin{equation}
QPQ^\dagger=P^*,\qquad Q^{T}=s\,Q \qquad (s=\pm1).
\label{eq:Q}
\end{equation}

\paragraph{One slice.}
Forward scattering in the slice multiplies $U$ by a unitary matrix and leaves $U^\dagger U$ unchanged. The backscattering part of the slice is $\exp G$ with
\begin{equation}
G=\begin{pmatrix}0&B\\B^\dagger&0\end{pmatrix},\qquad B=-r_1^\dagger ,
\end{equation}
to leading order, so $B$ has the covariance \eqref{eq:cov}. To second order,
\begin{equation}
U_{\rm new}=\bigl(1+BQ+\tfrac12BB^\dagger\bigr)U .
\end{equation}
Therefore $U_{\rm new}^\dagger U_{\rm new}=U^\dagger(1+X+Z)U$ with
\begin{equation}
X=BQ+Q^\dagger B^\dagger,\qquad
Z=BB^\dagger+Q^\dagger B^\dagger BQ,\qquad \langle Z\rangle=\frac{2\,\delta L}{l}.
\end{equation}
Let $D_k$ be the Gram determinant of the first $k$ columns of $U$, which is the square of their volume. Expanding the logarithm of the determinant gives
\begin{equation}
\delta\ln D_k=\operatorname{tr}PX+\operatorname{tr}PZ-\tfrac12\operatorname{tr}PXPX .
\label{eq:dlnD}
\end{equation}
The first term has zero mean. For the last one, Eq.~\eqref{eq:cov} gives
\begin{equation}
\tfrac12\langle\operatorname{tr}PXPX\rangle
=\langle\operatorname{tr}PB(QPQ^\dagger)B^\dagger\rangle
=\sigma\bigl[k^2+s\operatorname{tr}P(QPQ^\dagger)^{T}\bigr]=\sigma(k^2+sk),
\end{equation}
where Eq.~\eqref{eq:Q} and $(P^*)^{T}=P$ were used for $s=\pm1$. Consequently
\begin{equation}
\frac{d\langle\ln D_k\rangle}{dL}=\frac{2k}{l}-\frac{k^2+sk}{(M+s)l}
=\frac{k\,(2M+s-k)}{(M+s)\,l}.
\label{eq:volume}
\end{equation}
The right side does not depend on the current frame, so no stationary distribution is needed.

\paragraph{Spectrum.}
Half of Eq.~\eqref{eq:volume} is the sum of the $k$ largest exponents. Since $x_1$ is the smallest, $x_n$ enters when $k$ rises from $d(N-n)$ to $d(N+1-n)$. Dividing the difference by $d$ and using $M=dN$ gives
\begin{equation}
\frac{\langle x_n\rangle}{L}=\frac{s+d+2d(n-1)}{2(M+s)\,l}=\frac{1+\beta(n-1)}{\gamma l},
\label{eq:specB}
\end{equation}
where the last step uses Eq.~\eqref{eq:dictionary}. This is the first part of Eq.~\eqref{eq:result}.

\paragraph{Fluctuations.}
The exponent $x_1$ is read from $\ln D_M-\ln D_{M-d}$, which grows as $2d\,x_1$. By Eq.~\eqref{eq:dlnD} its random increment is $\operatorname{tr}pX$, where $p=1-P$ has rank $d$ and $P$ belongs to $k=M-d$. With Eqs.~\eqref{eq:cov} and \eqref{eq:Q},
\begin{equation}
\langle(\operatorname{tr}pX)^2\rangle=2\sigma\bigl[d+s\operatorname{tr}(Qp\,Q^*p^*)\bigr]=2\sigma d\,(1+s^2),
\label{eq:noise}
\end{equation}
because $Q^*=sQ^\dagger$ and $QpQ^\dagger=p^*$ for $s=\pm1$. Division by $(2d)^2$ and Eq.~\eqref{eq:dictionary} give
\begin{equation}
\operatorname{Var}x_1=\frac{(1+s^2)\,L}{2d\,(M+s)\,l}=\frac{L}{\gamma l}=\frac{L}{\xi}.
\end{equation}
The gap $x_2-x_1$ grows linearly in $L$ by Eq.~\eqref{eq:specB}, so $\ln g=-2x_1$ to leading order. The mean $-2L/\xi$ and the variance $4L/\xi$ follow again.

\subsection{Strong spin--orbit scattering and a magnetic field}

For $\beta=4$ Eq.~\eqref{eq:xi} reads $\xi=(4N-2)l$, and the exponents stand in the ratio $1:5:9:\dots$. Let a magnetic field break time reversal completely while $l$ and the number of propagating modes stay fixed. Its effect depends on the spin symmetry.

Without spin--orbit scattering and with the spin blocks left uncoupled, $\beta$ changes from 1 to 2 at fixed $N$. The localisation length changes from $(N+1)l$ to $2Nl$, and the ratio tends to 2 for $N\gg1$.

With strong spin--orbit scattering, $\beta$ changes from 4 to 2, and the field also lifts the Kramers degeneracy. The $N$ pairs become $2N$ single modes, and Eq.~\eqref{eq:xi} with $\beta=2$ gives
\begin{equation}
\xi_B=2(2N)\,l=4Nl,\qquad \frac{\xi_B}{\xi}=\frac{2N}{2N-1}\to1\quad(N\gg1).
\label{eq:field}
\end{equation}
The doubling is absent in this case.

As an illustration, take a model AuPd line with strong spin--orbit scattering and the assumed values $N=200$, $l=4$~nm and $L=20000$~nm, so that $L$ is 25.0 times $Nl$. The model gives $\xi=3192$~nm, $\langle x_1\rangle=6.27$ and $\langle x_2\rangle=31.3$, with a standard deviation of 2.50 for each. Hence $\langle\ln g\rangle=-12.5$, with a standard deviation of 5.01. In the field $\xi_B=3200$~nm.

\subsection{What each route assumes}

Both routes assume phase coherence over the length $L$, flux conservation, the stated symmetries, statistically independent slices with the isotropic covariance \eqref{eq:cov}, and $L\gg Nl$ at fixed $N$.

The first route further uses the composition law \eqref{eq:compose} and perturbation theory for distinct $x_n$. It yields the evolution equation \eqref{eq:dmpk} at any $L$. The large-$L$ spectrum then rests on the separation of the $x_n$, which Eq.~\eqref{eq:walk} confirms.

The second route uses neither the composition law nor the perturbation theory of eigenvalues. It assumes that the initial frame has nonzero overlap with the growing directions of $\mathcal T$, as Oseledets' theorem requires for generic vectors. For the variance it also assumes that the logarithms of these overlaps keep a bounded second moment as $L$ grows. It yields the asymptotic exponents and the variance of $x_1$ without the joint density of the $x_n$.